# Tunnelling exponents of SiO2 and HfO2 films at equal capacitance

## Question

A capacitor has two identical metal plates separated by one uniform insulating film. An electron at the Fermi level of a plate meets a barrier of height $\phi$, measured from that level. Inside the film its band is parabolic with tunnelling mass $m$. The film has thickness $d$ and static relative permittivity $\varepsilon$. Two films are compared:

- SiO2 (label S): $\varepsilon=3.9$, $\phi=3.1$ eV, $m=0.42\,m_e$;
- HfO2 (label H): $\varepsilon=22$, $\phi=1.5$ eV, $m=0.17\,m_e$.

The SiO2 film is 1.0 nm thick, and the HfO2 film has the same capacitance per area. In the plates the electron has the free mass $m_e$ and a kinetic energy of 5 eV. Consider normal incidence, and neglect traps and image forces until part (g). The algebra uses Gaussian units, and $e>0$ is the elementary charge.

## (a) Find the capacitance per area and the thickness of the HfO2 film.

**Answer.** Let the plates carry charges $\pm\sigma$ per area. Gauss's law gives $\varepsilon F=4\pi\sigma$ for the field $F$ in the film, and the voltage is $V=Fd$. Hence

$$\frac{C}{A}=\frac{\sigma}{V}=\frac{\varepsilon F/4\pi}{Fd}=\frac{\varepsilon}{4\pi d}.$$

For SiO2 this is $3.9/(4\pi\times10^{-7}\ \text{cm})=3.10\times10^{6}\ \text{cm}^{-1}$, or 3.45 μF/cm². Equal capacitance requires equal $d/\varepsilon$, so

$$d_H=d_S\frac{\varepsilon_H}{\varepsilon_S}=1.0\ \text{nm}\times\frac{22}{3.9}=5.64\ \text{nm}.$$

## (b) At vanishing bias, derive the transmission of a thick film and identify its exponent.

**Answer.** In the film the energy lies $\phi$ below the band edge, so $\psi''=\kappa^2\psi$ with $\kappa=\sqrt{2m\phi}/\hbar$. With $k$ the wave number in the plates, the wave function is

$$\psi=\begin{cases}e^{ikx}+re^{-ikx}, & x<0,\\ ae^{-\kappa x}+be^{\kappa x}, & 0<x<d,\\ te^{ik(x-d)}, & x>d.\end{cases}$$

Current conservation across a change of mass is ensured by continuity of $\psi$ and of $\psi'$ divided by the local mass. Define $v=k/m_e$ and $w=\kappa/m$. At $x=d$,

$$ae^{-\kappa d}+be^{\kappa d}=t,\qquad w\left(-ae^{-\kappa d}+be^{\kappa d}\right)=ivt.$$

Dividing the second equation by $w$, then subtracting it from the first or adding it, gives

$$a=\frac t2e^{\kappa d}\left(1-\frac{iv}{w}\right),\qquad b=\frac t2e^{-\kappa d}\left(1+\frac{iv}{w}\right).$$

At $x=0$,

$$1+r=a+b,\qquad iv(1-r)=w(b-a).$$

The second equation is $1-r=i(w/v)(a-b)$. Adding it to the first eliminates $r$:

$$2=a\left(1+\frac{iw}{v}\right)+b\left(1-\frac{iw}{v}\right).$$

The two brackets have equal modulus and $|b/a|=e^{-2\kappa d}$, so the last term may be dropped when $e^{-2\kappa d}\ll1$. Inserting $a$ and taking the squared modulus,

$$4\simeq\frac{|t|^2}{4}e^{2\kappa d}\left(1+\frac{v^2}{w^2}\right)\left(1+\frac{w^2}{v^2}\right)
=\frac{|t|^2}{4}e^{2\kappa d}\frac{(v^2+w^2)^2}{v^2w^2}.$$

The plates are identical, so the transmission is $T=|t|^2$:

$$T\simeq\frac{16v^2w^2}{(v^2+w^2)^2}\,e^{-S},\qquad S=2\kappa d=\frac{2d\sqrt{2m\phi}}{\hbar}.$$

The prefactor does not depend on $d$. It is at most 4, because $vw\le(v^2+w^2)/2$. Its values here are 3.85 for SiO2 and 3.69 for HfO2, so the difference between the films lies mainly in $S$.

## (c) Find the ratio of the exponents at equal capacitance. What does it imply for the transmissions?

**Answer.** Substituting $d=\varepsilon/(4\pi C/A)$ into $S$ gives

$$S=\frac{\varepsilon\sqrt{2m\phi}}{2\pi\hbar\,(C/A)}.$$

At fixed capacitance the material enters through $\varepsilon\sqrt{m\phi}$, and the ratio is independent of the chosen capacitance:

$$R=\frac{S_H}{S_S}=\frac{\varepsilon_H}{\varepsilon_S}\sqrt{\frac{m_H\phi_H}{m_S\phi_S}}=5.641\times0.4426=2.50.$$

The lower barrier and smaller mass reduce $\kappa$ from 5.85 to 2.59 nm⁻¹, which by itself would favour SiO2. The HfO2 film is 5.64 times thicker, and this outweighs the slower decay. In general, a higher permittivity gives the larger exponent if $m\phi$ falls by less than the square of the permittivity ratio.

The separate exponents are

$$S_S=2\times5.846\times1.000=11.69,\qquad S_H=2\times2.587\times5.641=29.19.$$

As a test, the Schrödinger equation was integrated numerically through each film at thicknesses $d$ and $1.5d$. Twice the increase of $-\ln T$ gives 11.692 and 29.187, in agreement with these exponents.

The transmissions are $3.2\times10^{-5}$ for SiO2 and $7.8\times10^{-13}$ for HfO2. They differ by 7.6 powers of ten: $R$ compares exponents, not currents.

## (d) How thin may the HfO2 film be if it need only match the exponent of the 1.0 nm SiO2 film?

**Answer.** At fixed $\kappa$ the exponent is proportional to $d$. The HfO2 film may therefore be thinner by the factor $R$:

$$d=\frac{5.641\ \text{nm}}{2.496}=2.26\ \text{nm}.$$

The SiO2 thickness with the same capacitance as this film is $1.0/2.496=0.40$ nm. Within the model, HfO2 thus offers 2.5 times the capacitance at equal exponent. This assumes plates that screen perfectly at their surfaces. A screening length $\lambda$ adds roughly $\lambda$ per plate to $d/\varepsilon$. It leaves the equal-capacitance thickness of part (a) unchanged but reduces this gain: the Thomas–Fermi length for a 5 eV Fermi energy, 0.06 nm, gives $(0.256+0.120)/(0.103+0.120)\approx1.7$.

## (e) A voltage $V$ with $eV<\phi$ is applied to both films. How does the ratio change?

**Answer.** Consider an electron at the Fermi level of the emitting plate. The uniform field lowers its barrier to $\phi-eVx/d$. In the WKB approximation the local decay constant is integrated over the film:

$$S(V)=\frac{2\sqrt{2m}}{\hbar}\int_0^d\sqrt{\phi-\frac{eVx}{d}}\,dx.$$

With $u=\phi-eVx/d$ and $dx=-(d/eV)\,du$,

$$S(V)=\frac{2d\sqrt{2m}}{\hbar eV}\int_{\phi-eV}^{\phi}\!\sqrt u\,du
=\frac{4d\sqrt{2m}}{3\hbar eV}\left[\phi^{3/2}-(\phi-eV)^{3/2}\right].$$

For small $q=eV/\phi$, $(1-q)^{3/2}=1-\tfrac32q+\tfrac38q^2+\dots$. The bracket is then $\phi^{3/2}(\tfrac32q-\tfrac38q^2+\dots)$, and

$$S(V)=S(0)\left[1-\frac{eV}{4\phi}+\dots\right].$$

Dividing the two exponents and keeping first order in $V$,

$$R(V)\simeq R\left[1-\frac{eV}{4}\left(\frac1{\phi_H}-\frac1{\phi_S}\right)\right].$$

The ratio falls because a given voltage removes a larger fraction of the lower barrier. At 0.1 V the first-order formula gives 2.475 and the full expression 2.474. At 1 V the full expression gives 2.20.

A small relative change of $S$ can still matter for $T$. At 0.1 V the HfO2 exponent falls by about $29.19\times0.1/(4\times1.5)=0.49$, which raises the factor $e^{-S}$ at this one energy by about 1.6; with the small change of the prefactor, the transmission rises by 1.65. This is not the correction to the current, which also involves electrons at lower energies.

## (f) Half of the SiO2-equivalent thickness is now a 0.5 nm SiO2 layer, and the rest is HfO2. Find the new exponent at unchanged capacitance and vanishing bias.

**Answer.** The displacement $D=4\pi\sigma$ is the same in both layers, so $V=D\sum_i d_i/\varepsilon_i$. Equal capacitance therefore fixes this sum:

$$\frac{0.5\ \text{nm}}{3.9}+\frac{d}{22}=\frac{1.0\ \text{nm}}{3.9}
\quad\Rightarrow\quad d=2.82\ \text{nm}.$$

The decaying wave acquires a factor $e^{-\kappa_i d_i}$ in each layer. For thick layers, matching at the interface adds only a factor independent of the thicknesses. The exponents therefore add:

$$S=\tfrac12(11.69)+\tfrac12(29.19)=20.44.$$

This is 1.75 times the SiO2 exponent, instead of 2.50 times. The interlayer uses half of the allowed $\sum_i d_i/\varepsilon_i$ in the material with the smaller exponent per unit of $d/\varepsilon$.

## (g) Estimate the effects of the image force, the band gap and temperature, and judge the result for real films.

**Answer.** *Image force.* Let the plates be ideal metal planes, with the electron at distance $x$ from one of them. Its images of opposite sign lie at distances $2x$, $2nd-2x$ and $2nd+2x$, and those of equal sign at $2nd$ on both sides, for $n=1,2,\dots$. The charges are induced, which brings a factor ½:

$$W(x)=\frac{e^2}{2\varepsilon_\infty}\left[-\frac1{2x}+\sum_{n=1}^\infty\left(\frac1{nd}-\frac1{2nd-2x}-\frac1{2nd+2x}\right)\right].$$

The optical permittivity $\varepsilon_\infty$ is used on the assumption that the ions do not follow the tunnelling electron. At mid-film the images lie at distances $nd$ on both sides with alternating sign, so

$$W(d/2)=\frac{e^2}{\varepsilon_\infty d}\sum_{n=1}^\infty\frac{(-1)^n}{n}=-\frac{e^2\ln2}{\varepsilon_\infty d}.$$

With rough values $\varepsilon_\infty=2.1$ for SiO2 and 4.0 for HfO2, this lowers the barrier at mid-film by 0.48 and 0.04 eV. The lowering is stronger near the plates, so the whole profile is needed for the exponent. Integrating $2\sqrt{2m(\phi+W)}/\hbar$ where $\phi+W>0$ gives exponents of 8.7 and 27.2. Their ratio is 3.1. These values are sensitive to the position of the image planes: placing them 0.05 nm inside the metal gives 9.8 and 27.7, with ratio 2.8, and 0.10 nm gives ratio 2.7.

*Band gap.* A parabolic band ignores the valence band. Couple the two band edges, at energies $E_g$ and 0, by a term $Pk$. The energies then obey $E(E-E_g)=P^2k^2$. Near the upper edge $E-E_g\simeq P^2k^2/E_g$, which must equal $\hbar^2k^2/2m$, so $P^2=\hbar^2E_g/2m$. Setting $E=E_g-\phi$ and $k=i\kappa$,

$$\kappa^2=\frac{2m\phi}{\hbar^2}\left(1-\frac{\phi}{E_g}\right).$$

Rough gaps of 9.0 and 5.8 eV give exponents of 9.5 and 25.1, with ratio 2.7.

These two results are separate sensitivity estimates. A barrier or mass fitted to tunnelling data may already contain part of either effect.

*Temperature.* For one transverse channel, the zero-bias transmission is averaged over energy with the weight $-df/dE$, where $f$ is the Fermi function. Only the exponential factor is kept: at energy $E$ above the Fermi level it is $e^{-S(E)}$ with $S(E)=S\sqrt{1-E/\phi}$, and it is set to 1 above the barrier. At 360 K this multiplies the Fermi-level value by 1.01 for SiO2 and 1.18 for HfO2. The latter equals a change of only about 0.16 in an exponent of 29. In this estimate, passage over the HfO2 barrier contributes only about $5\times10^{-9}$ of the Fermi-level factor $e^{-S}$.

*Real films.* An SiO2-equivalent thickness near 1 nm is in the regime of transistor gate insulators. The given barriers are typical of rough values for silicon contacts; here they are assigned to metal plates. Film parameters vary: with all else fixed, an HfO2 barrier of 1.3 or 1.7 eV gives $R=2.3$ or 2.7, and a permittivity of 18 gives 2.0. HfO2 on silicon commonly has a thin oxide interlayer, which breaks the assumption of a uniform film; the 0.5 nm layer of part (f) lowers the ratio to 1.75. At 1 V the fields are 10 MV/cm in SiO2 and 1.8 MV/cm in HfO2, against rough thick-film breakdown fields of 10 and 4 MV/cm. The SiO2 film, and the interlayer of part (f), which carries the same field, are then under high stress, although gate oxides near 1 nm have been operated at such fields. Current through traps is not calculated. The sum over transverse momenta is also outside the model. Since $\kappa^2\to\kappa^2+k_\parallel^2$ raises $S$ by about $dk_\parallel^2/\kappa$, the sum weights each film by $\kappa/d$, a further factor of about 13 in favour of HfO2, so 7.6 powers of ten become about 8.7. The transmission ratio in part (c) is therefore not a prediction of the measured leakage ratio. The numerical output lists the main values used here.

## Numbers as computed

```
EOT: 1.00 nm; plate Fermi energy: 5.0 eV
capacitance per area: 3.453 uF/cm2
the same, Gaussian: 3.1035e+06 1/cm
SiO2: eps 3.9, phi 3.10 eV, m 0.42
SiO2 thickness: 1.000 nm
SiO2 kappa: 5.846 1/nm
SiO2 exponent S: 11.692
SiO2 S from wave equation: 11.692
SiO2 prefactor: 3.852
SiO2 transmission: 3.222e-05
HfO2: eps 22.0, phi 1.50 eV, m 0.17
HfO2 thickness: 5.641 nm
HfO2 kappa: 2.587 1/nm
HfO2 exponent S: 29.187
HfO2 S from wave equation: 29.187
HfO2 prefactor: 3.694
HfO2 transmission: 7.790e-13
thickness ratio HfO2/SiO2: 5.6410
kappa ratio HfO2/SiO2: 0.4426
exponent ratio R: 2.4964
R from wave equation: 2.4965
decades between transmissions: 7.62
HfO2 EOT at the SiO2 exponent: 0.401 nm
HfO2 thickness there: 2.260 nm
bias 0.1 V: R = 2.4744
  fields SiO2, HfO2: 1.00, 0.18 MV/cm
bias 1.0 V: R = 2.2048
  fields SiO2, HfO2: 10.00, 1.77 MV/cm
first-order R at 0.1 V: 2.4750
rough breakdown SiO2, HfO2: 10, 4 MV/cm
stack: 0.50 nm SiO2 + 2.821 nm HfO2
stack exponent: 20.440; over SiO2: 1.748
rough optical eps SiO2, HfO2: 2.1, 4.0
S with image force: 8.661, 27.216
R with image force: 3.142
rough gaps SiO2, HfO2: 9.0, 5.8 eV
S with two-band gap: 9.466, 25.131
R with two-band gap: 2.655
thermal factors at 360 K, SiO2, HfO2: 1.006, 1.177
over-barrier part, HfO2: 4.8e-09
R for HfO2 barrier 1.3 eV: 2.324
R for HfO2 barrier 1.7 eV: 2.658
R for HfO2 permittivity 18: 2.043
```
